\section*{Office hours: the smallest gap among many vias}

\textbf{Lecturer.} Take a model system of two vias, each beside its own metal line. The line-to-via spacings $S_1$ and $S_2$ are independent and uniformly distributed between a lower bound $s_0$ and $s_0+w$. Let the assumed values be $s_0=$ 12 nm and $w=$ 8 nm. For one via,
\begin{equation}
F(s)=P(S_i\le s)=\frac{s-s_0}{w},\qquad s_0\le s\le s_0+w .
\label{uniform}
\end{equation}
The claim to test is that the smallest of many such spacings follows a Weibull law.

\textbf{Student.} I doubt it. A Weibull variable has no upper end, and two spacings confined to an interval have a minimum confined to the same interval.

\textbf{Lecturer.} Then calculate the minimum $M_2$. It exceeds $s$ when both spacings do. With the excess $X_2=M_2-s_0$,
\begin{equation}
P(X_2>x)=\left(1-\frac{x}{w}\right)^2,\qquad 0\le x\le w .
\label{two}
\end{equation}
The mean of a nonnegative variable is the integral of its survival probability, so the mean excess is $w/3$, or 2.67 nm.

\textbf{Student.} So the law for two vias is a parabola, not a Weibull law.

\textbf{Lecturer.} Yes. The claim concerns a limit. Let there be $N$ independent vias, all with the distribution (\ref{uniform}). The same argument gives
\begin{equation}
P(X_N>x)=\left(1-\frac{x}{w}\right)^N,\qquad
\langle X_N\rangle=\frac{w}{N+1}.
\label{many}
\end{equation}

\textbf{Student.} As $N$ grows, that probability tends to zero for every fixed $x$ with $0<x\le w$. The minimum therefore converges to $s_0$. A single point is no Weibull law either.

\textbf{Lecturer.} That is why the excess must be rescaled as the number of vias grows. Define $Y_N=NX_N/w$. For fixed $y\ge 0$ and $N>y$,
\begin{equation}
P(Y_N>y)=\left(1-\frac{y}{N}\right)^N\longrightarrow e^{-y}.
\label{limit}
\end{equation}
I write the Weibull law with shape $\beta$ and scale $\eta$ as the survival probability $\exp[-(x/\eta)^\beta]$ for $x\ge0$. The limit in (\ref{limit}) has $\beta=1$ and $\eta=1$. Back in units of length, the approximating law for $X_N$ has shape 1 and scale $w/N$.

\textbf{Student.} A limit tells me nothing about two vias. How far off is it there?

\textbf{Lecturer.} We can bound the difference for every $N$. Let
\begin{equation}
D_N(y)=e^{-y}-\left(1-\frac{y}{N}\right)^N,\qquad 0\le y\le N .
\end{equation}
Since $1-v\le e^{-v}$, this difference is not negative. At an interior maximum its derivative vanishes, which means $e^{-y}=(1-y/N)^{N-1}$. Inserting this gives
\begin{equation}
D_N=e^{-y}-\left(1-\frac{y}{N}\right)e^{-y}=\frac{y\,e^{-y}}{N}\le\frac{1}{eN},
\label{bound}
\end{equation}
because $ye^{-y}$ has its maximum $1/e$ at $y=1$. At the end $y=N$ the difference is $e^{-N}=Ne^{-N}/N$, which obeys the same bound. Beyond $N$ the finite-$N$ survival probability is zero, and the difference $e^{-y}$ is smaller still.

\textbf{Student.} And for two vias?

\textbf{Lecturer.} The condition becomes $e^{-y}=1-y/2$. Its nonzero solution is $y=2+W(-2e^{-2})$, with $W$ the principal branch of the Lambert function. That is $y=$ 1.59, where the difference is 0.162. The bound is 0.184.

\textbf{Student.} Let me see the approach to the limit in numbers.

\textbf{Lecturer.} Here are three sizes. The last column uses the natural logarithm, to which we shall return.

\begin{center}
\begin{tabular}{rrrrr}
\hline
$N$ & $w/(N+1)$ in nm & $w/N$ in nm & $P(Y_N>1)$ & $\langle\ln Y_N\rangle$\\
\hline
2 & 2.67 & 4.00 & 0.250 & −0.807\\
10 & 0.727 & 0.800 & 0.349 & −0.626\\
100 & 0.0792 & 0.0800 & 0.366 & −0.582\\
limit & 0 & 0 & 0.368 & −0.577\\
\hline
\end{tabular}
\end{center}

The second column is the mean excess from (\ref{many}), and the third is the mean of the approximating Weibull law.

\textbf{Student.} Does the approximation err on the safe side?

\textbf{Lecturer.} No. Since $D_N\ge0$, the Weibull survival probability is at least as large as the finite-$N$ one. The approximation never overstates the chance of a narrow gap. Ask for a gap within 0.1 nm of the lower bound among 100 vias. The finite-$N$ probability is 0.7157, and the Weibull law gives 0.7135.

\textbf{Student.} You have shown me an exponential law and called it Weibull. Where does a general shape come from?

\textbf{Lecturer.} From the way the distribution starts at its lower endpoint. Let the links be independent with a common distribution $F$ that is zero below $t_0$ and satisfies
\begin{equation}
F(t)=c\,(t-t_0)^\beta\,[1+o(1)],\qquad t\downarrow t_0,
\label{tail}
\end{equation}
with $c>0$ and $\beta>0$. Choose $a_N=(Nc)^{-1/\beta}$. For fixed $x>0$, $NF(t_0+a_Nx)\to x^\beta$, while $F(t_0+a_Nx)\to0$. Since $\ln(1-F)=-F[1+o(1)]$,
\begin{equation}
P\left(\frac{M_N-t_0}{a_N}>x\right)
=\left[1-F(t_0+a_Nx)\right]^N\longrightarrow e^{-x^\beta}.
\label{general}
\end{equation}
Thus the excess is approximated by a Weibull law with shape $\beta$ and scale $(Nc)^{-1/\beta}$. For our vias $t_0=s_0$, $\beta=1$ and $c=1/w$, so the scale is $w/N$, as found directly.

\textbf{Student.} A test with $\beta=1$ cannot tell the scale $(Nc)^{-1/\beta}$ from $(Nc)^{-\beta}$. Give me a second case.

\textbf{Lecturer.} Let each spacing be $s_0+w(U+U')$, where $U$ and $U'$ are independent and uniform between 0 and 1, and different vias are independent. For $0\le x\le w$, the event $U+U'\le x/w$ is a right triangle in the unit square with both short sides $x/w$. Hence
\begin{equation}
F(s_0+x)=\frac{x^2}{2w^2},\qquad 0\le x\le w .
\end{equation}
Now $\beta=2$ and $c=1/(2w^2)$, and the scale is $w\sqrt{2/N}$.

\textbf{Student.} Two vias again, please.

\textbf{Lecturer.} For $w\le x\le2w$ the survival probability of one via is the area of the opposite triangle, $(2-x/w)^2/2$. With $v=x/w$, the mean excess of the smaller spacing is
\begin{equation}
\langle X_2\rangle=w\int_0^1\left(1-\frac{v^2}{2}\right)^2dv
+w\int_1^2\frac{(2-v)^4}{4}\,dv=\frac{23}{30}\,w .
\end{equation}
That is 6.13 nm. The Weibull mean is $w\sqrt{2/N}\,\Gamma(3/2)$, which for $N=2$ is 7.09 nm. For 100 vias, the corresponding integrals give 0.9989 nm, against 1.003 nm from the Weibull law.

\textbf{Student.} So doubling the number of vias no longer halves the scale.

\textbf{Lecturer.} Right. With $\beta=2$ it takes four times as many vias to halve it.

\textbf{Student.} Now the logarithm. Why should taking it produce a Gumbel law?

\textbf{Lecturer.} Return to the uniform spacings. The event $\ln Y_N>g$ is the event $Y_N>e^g$, so for fixed $g$ and $N>e^g$
\begin{equation}
P(\ln Y_N>g)=\left(1-\frac{e^g}{N}\right)^N\longrightarrow\exp(-e^g).
\label{gumbel}
\end{equation}
The right side is the Gumbel law for minima. For general $\beta$, the logarithm of $(M_N-t_0)/a_N$ has the limiting survival probability $\exp(-e^{\beta g})$, a Gumbel law with scale $1/\beta$.

\textbf{Student.} Can its mean be found for two vias, without the limit?

\textbf{Lecturer.} Yes, and for any $N$. The scaled excess $u=X_N/w$ has density $N(1-u)^{N-1}$. Integration by parts gives
\begin{equation}
-\langle\ln u\rangle=\int_0^1\frac{1-(1-u)^N}{u}\,du
=\sum_{k=1}^{N}\frac1k\equiv H_N ,
\end{equation}
because the integrand is the geometric sum $1+(1-u)+\dots+(1-u)^{N-1}$. Therefore $\langle\ln Y_N\rangle=\ln N-H_N$. For two vias this is $\ln2-3/2$. As $N\to\infty$ it tends to $-\gamma$, where $\gamma$ is Euler's constant, and $-\gamma$ is also the mean of the Gumbel law in (\ref{gumbel}).

\textbf{Student.} Could I take the logarithm of the spacing itself and skip the subtraction of $s_0$?

\textbf{Lecturer.} Not with $s_0>0$. Then $X_N/s_0\to0$ in probability, and $\ln(1+v)/v\to1$ as $v\to0$. Hence
\begin{equation}
\frac{Ns_0}{w}\ln\frac{M_N}{s_0}
=Y_N\,\frac{\ln(1+X_N/s_0)}{X_N/s_0}
\end{equation}
has the same exponential limit as $Y_N$. The Gumbel law belongs to the logarithm of the excess.

\textbf{Student.} What has this to do with breakdown?

\textbf{Lecturer.} Add a failure rule. Put the same voltage $V$ across all gaps, take the field in gap $i$ as $V/S_i$, and let a gap fail when its field reaches an assumed $E_b=$ 0.5 V/nm. The first failure then occurs at $V=E_bM_N$. Its lower endpoint is $E_bs_0$, or 6.00 V. For 100 vias with uniform spacings, the Weibull scale of the voltage above that endpoint is $E_bw/N$, or 0.0400 V.

\textbf{Student.} Might a different spacing distribution lead to some fourth kind of law?

\textbf{Lecturer.} Not if the minimum of independent, identically distributed spacings, after a shift and a positive rescaling, has a nondegenerate limit. The Fisher--Tippett--Gnedenko theorem, applied to the negatives of the variables, then leaves three families of survival probabilities, up to shift and scale:
\begin{equation}
\begin{array}{lll}
\mbox{Weibull:} & S(x)=\exp(-x^\beta), & x>0,\\
\mbox{Gumbel:} & S(x)=\exp(-e^x), & -\infty<x<\infty,\\
\mbox{Fr\'echet:} & S(x)=\exp[-(-x)^{-\alpha}], & x<0,
\end{array}
\end{equation}
with $\alpha,\beta>0$. The Weibull $S$ is 1 for $x\le0$, and the Fr\'echet $S$ is 0 for $x\ge0$. Each family is min-stable: the minimum of $n$ copies has the same law after a shift and a rescaling. In the order listed,
\begin{equation}
S(n^{-1/\beta}x)^n=S(x),\qquad
S(x-\ln n)^n=S(x),\qquad
S(n^{1/\alpha}x)^n=S(x).
\end{equation}

\textbf{Student.} Then a lower bound on the spacing guarantees the Weibull family?

\textbf{Lecturer.} No, the power law (\ref{tail}) was a premise. Take instead $F(s_0+x)=e^{-w/x}$ for $x>0$. It has the lower endpoint $s_0$ but starts more slowly than any power. With $L=\ln N$ and $x=w/L+wz/L^2$,
\begin{equation}
NF(s_0+x)=\exp\left(\frac{Lz}{L+z}\right)\longrightarrow e^z ,
\end{equation}
for fixed $z$ and $L>|z|$. The survival probability of the rescaled minimum tends to $\exp(-e^z)$, a Gumbel law.

\textbf{Student.} So the bound fixes where the minimum goes, and the start of the distribution fixes the law of its excess.

\textbf{Lecturer.} Yes. For uniform spacings the start is linear, and the shape is 1.